Dear Clara,

The bond-breaking rate in your short-channel n-type transistor can be reduced to one function of one driving variable. Its limits show when replacing H by D in a bond gives a giant benefit, and when it gives a factor of two or even a loss.

## The model and its groups

Take one hydrogen-bending mode at the interface as a harmonic oscillator of quantum $\hbar\omega$, cut off at level $N$, where the hydrogen leaves and does not return. $N$ is the smallest integer with $N\hbar\omega\ge E_b$, and $E_b$ is the barrier. Channel electrons and lattice both couple linearly to the displacement, so only neighbouring levels are connected. Since $|\langle n+1|x|n\rangle|^2=(n+1)\hbar/(2m\omega)$, the step $n\to n+1$ has rate $(n+1)u$ and the step $n\to n-1$ has rate $nd$, with

$$u=G_e+\gamma n_B,\qquad d=G_e+\gamma(n_B+1),\qquad n_B=\frac{1}{e^{\hbar\omega/k_BT}-1}.$$

Here $G_e$ is proportional to the current $I$ and is the same upwards and downwards, while $\gamma$ is the relaxation rate into the lattice.

The quantities $R,\gamma,G_e,\hbar\omega,k_BT,E_b$ contain two dimensions, time and energy. Hence $R/\gamma$ depends on $g=G_e/\gamma$, $k_BT/\hbar\omega$ and $E_b/\hbar\omega$, the last entering through $N$. The rates show more: $u$ and $d$ contain drive and temperature only through

$$x=\frac{u}{\gamma}=g+n_B,\qquad r=\frac ud=\frac{x}{1+x}.$$

I define $R$ as the inverse mean time to reach level $N$ from the ground state. For a birth–death chain this time is

$$\frac1R=\sum_{n=0}^{N-1}\frac{1}{(n+1)u}\sum_{m=0}^{n}r^{m-n}.$$

Summing the inner geometric series and using $d-u=\gamma$ gives

$$\frac{\gamma}{R}=F_N(1/x),\qquad F_N(y)=\sum_{k=1}^{N}\frac{(1+y)^k-1}{k}=\int_0^{y}\frac{(1+t)^N-1}{t}\,dt .$$

The logarithmic slope in $x$ follows by differentiation:

$$s(x)=\frac{d\ln R}{d\ln x}=\frac{(1+1/x)^N-1}{F_N(1/x)},\qquad 1\le s\le N .$$

The upper bound holds because $F_N$ contains its last term. The lower bound holds because no term of the sum exceeds the last. The exponent you measure against current is $p=d\ln R/d\ln I=(g/x)\,s(x)$.

## Weak and strong driving

For $N\ge2$ and small $x$, the two highest terms of $F_N$ give

$$R\simeq N\gamma x^N\left[1-\frac{N^2}{N-1}\,x\right].$$

For large $x$, expansion in $1/x$ gives

$$R\simeq\frac{u}{N}\left[1-\frac{N-1}{4x}\right].$$

The two leading laws intersect at $x_c=N^{-2/(N-1)}$, but the linear law needs $x\gg(N-1)/4$.

**Current.** At zero current $r=e^{-\hbar\omega/k_BT}$, and the rate is thermal. The first effect of current is

$$R\simeq R_{th}\left[1+s(n_B)\frac{g}{n_B}\right].$$

For large $N$ at fixed $x$, $s\to N/(1+x)$, so this correction reaches one at $g_1=n_B(1+n_B)/N$, a factor of order $N$ below $g=n_B$. Above the thermal floor,

$$R\simeq N\gamma g^N\left[1+\frac{Nn_B}{g}-\frac{N^2g}{N-1}\right].$$

A clean $I^N$ law for the rate therefore needs $Nn_B\ll g\ll1/N$, which requires $N^2n_B\ll1$.

The steepest point follows from the large-$N$ slope, $p\simeq Ng/[(g+n_B)(1+g+n_B)]$. Setting its derivative to zero gives

$$g_*=\sqrt{n_B(n_B+1)},\qquad p_{max}\simeq N\tanh\frac{\hbar\omega}{4k_BT}.$$

At finite temperature your largest exponent thus undercounts the ladder.

**Temperature.** In the cold limit at fixed $g$,

$$R\simeq R(T{=}0)\left[1+s(g)\,\frac{e^{-\hbar\omega/k_BT}}{g}\right].$$

Drive and heat contribute equally to $x$ at $k_BT_c=\hbar\omega/\ln(1+1/g)$. In the hot limit $n_B\simeq k_BT/\hbar\omega-1/2$, and the linear law becomes

$$R\simeq\frac1N\left[G_e+\gamma\frac{k_BT}{\hbar\omega}-\frac{N+1}{4}\gamma\right].$$

**Relaxation.** Because $R=\gamma/F_N(1/x)$ with $x=G_e/\gamma+n_B$, at fixed $G_e$, $T$ and $N$

$$\frac{\partial\ln R}{\partial\ln\gamma}=1-p .$$

Your current exponent therefore tells you what faster relaxation will do. For small $\gamma$,

$$R\simeq\frac{G_e}{N}\left[1+\frac{\gamma}{G_e}\left(n_B-\frac{N-1}{4}\right)\right],$$

and for large $\gamma$ the thermal rate takes over and grows in proportion to $\gamma$, with the $\gamma$-independent first correction $G_e\,s(n_B)/[n_BF_N(1/n_B)]$. If $n_B<(N-1)/4$, the rate first falls and later rises, so it has a minimum, and there $p=1$.

**Barrier.** One step, $N=1$, gives $R=u$. For $N\gg x$,

$$R\simeq N\gamma(1-r)r^N\left[1-\frac xN\right],$$

so each added step costs a factor $r$ to leading order.

## Replacing H by D

Hold the force constant and the barrier fixed, let the hydrogen move against a fixed partner, and set the mass ratio to 2. Then $\omega_D=\omega_H/\sqrt2$, and $N_D\simeq\sqrt2N_H$ apart from rounding. The squared matrix element scales as $1/(m\omega)$, so it falls by $\sqrt2$. I take the electronic force noise to be equal at both frequencies, hence $G_{e,D}=G_{e,H}/\sqrt2$.

For the lattice, I assume a Lorentzian phonon response centred at $\Omega$ with half width $\Delta$ at half maximum, lying close to the deuterium mode. This gives

$$\gamma_D=\frac{\rho}{\sqrt2}\gamma_H,\qquad \rho=\frac{1+[(\omega_H-\Omega)/\Delta]^2}{1+[(\omega_D-\Omega)/\Delta]^2},\qquad g_D=\frac{g_H}{\rho}.$$

The ratio $K=R_H/R_D$ has three limits:

- Thermal, with small $r$ and $N\hbar\omega=E_b$ for both isotopes: $K\simeq N_H\gamma_H/(N_D\gamma_D)$. The Boltzmann factors cancel, and fast relaxation makes deuterium leave sooner.
- Power law, with both isotopes inside their $I^N$ windows:
$$K\simeq\frac{N_H\gamma_H}{N_D\gamma_D}\,\rho^{N_D}\,g_H^{-(N_D-N_H)}.$$
The longer ladder and the resonance both enter as high powers.
- Saturated by current, $x\gg(N-1)/4$ and $g\gg n_B$ for both: $K\to\sqrt2\,N_D/N_H$, which is 2 when $N_D=\sqrt2N_H$. Relaxation has dropped out.

## Numbers for your transistor

The conditions are 300 K, a drain voltage of 1 V and a current of 1000 A per metre of channel width. The bond is a model with these assumed parameters:

- barrier 1.5 eV and hydrogen quantum 80 meV;
- phonon centre 60 meV and half width 5 meV, as energies;
- hydrogen relaxation rate 10¹¹ s⁻¹;
- conducting layer 2 nm thick;
- excitation cross-section $\sigma$ of 2 × 10⁻¹⁷ cm² for hydrogen.

With $t_c$ the layer thickness, $G_{e,H}=\sigma I/(q\,t_c)$, where $I$ is the current per width. I take $qV_D$ as the largest carrier energy. It lies below the barrier, so one carrier cannot supply $E_b$, and it exceeds the vibrational quantum.

| Quantity | H | D |
|---|---:|---:|
| $N$ | 19.0 | 27.0 |
| $\gamma$ (s⁻¹) | 10¹¹ | 8.17 × 10¹¹ |
| $g$ | 0.0624 | 0.00540 |
| $n_B$ | 0.0474 | 0.126 |
| $R$ (s⁻¹) | 1.40 × 10⁻⁷ | 1.16 × 10⁻¹² |
| $R/R_{th}$ | 2.66 × 10⁶ | 2.71 |
| $p$ | 9.67 | 0.974 |
| $T_c$ (K) | 328 | 126 |

The ratio is $K=$ 1.21 × 10⁵. With the resonance removed, $\rho=1$, the longer ladder, the smaller matrix element and the larger thermal occupation together leave $K=$ 335; the resonance supplies the further factor 361.

The crossovers, as multiples of your current, are:

| Crossover | H | D |
|---|---:|---:|
| current first matters, $g=g_1$ | 0.0419 | 0.975 |
| drive equals heat, $g=n_B$ | 0.760 | 23.4 |
| leading laws intersect, $x=x_c$ | 10.8 | 120 |
| linear-law scale, $x=(N-1)/4$ | 71.3 | 1180 |

Hydrogen is past equality of drive and heat, while deuterium is still below it. Since $p_D$ is close to one, deuterium also sits near its minimum against relaxation: tuning the phonon closer to resonance would change its rate little to first order.

For hydrogen $N^2n_B=$ 17.1, so the model has no clean $I^N$ window at this temperature. The large-$N$ estimate of its steepest exponent is 12.3, and the full formula at $g_*$ gives 12.1, against a ladder of 19.0 steps.

Scaling the model's current through its limits gives:

| Current multiple | $R_H$ (s⁻¹) | $R_D$ (s⁻¹) | $K$ |
|---:|---:|---:|---:|
| 0.01 | 6.69 × 10⁻¹⁴ | 4.32 × 10⁻¹³ | 0.155 |
| 1 | 1.40 × 10⁻⁷ | 1.16 × 10⁻¹² | 1.21 × 10⁵ |
| 10 | 3.26 × 10⁴ | 1.72 × 10⁻⁹ | 1.90 × 10¹³ |
| 100 | 1.35 × 10¹⁰ | 230 | 5.84 × 10⁷ |
| 10000 | 3.26 × 10¹² | 1.45 × 10¹² | 2.26 |

The isotope ratio starts below one, passes through a giant maximum and falls towards its saturated value of 2.01.

Your anneal sets another ceiling. If a fraction $f$ of the bonds holds deuterium and the rest hydrogen, the initial breaking rate per bond falls by

$$B=\frac{R_H}{(1-f)R_H+fR_D}\longrightarrow\frac{1}{1-f}\qquad(R_D\ll R_H).$$

For an assumed $f=$ 0.9, $B=$ 10.0. In this model the initial degradation rate therefore measures the hydrogen left behind by the exchange, and the giant ratio belongs to the individual bond.